First and later bunch spacings on an unstable step train

**Definitions and conventions**

Straight steps of height h descend towards +x at positions x_n. Terrace n has width w_n = x_{n+1} − x_n, and the mean width is w0. Deposition supplies a net flux F of growth units per area and time, D is the adatom diffusion coefficient, and Ω is the area one unit occupies in a layer. A bunch is a run of terraces narrower than w0. The bunch spacing is the mean number of steps per bunch; multiplied by w0 it is a length.

Measure x on terrace n from step n. If the adatom density c adjusts quickly compared with step motion, it obeys

D c″ + F = 0, so c = −Fx²/(2D) + ax + b.

Let c_n be the equilibrium density at step n. Attachment from the lower terrace has length d_L, and attachment from the upper terrace has length d_U (each is D divided by the attachment rate constant):

d_L c′(0) = c(0) − c_n,
−d_U c′(w_n) = c(w_n) − c_{n+1}.

The first condition gives b = c_n + a d_L. The second becomes

(Fw_n/D − a)d_U = −Fw_n²/(2D) + aw_n + a d_L + c_n − c_{n+1}.

Collecting the terms in a, with d = d_L + d_U, gives the flux into step n from its lower terrace:

J_n = Da = [Fw_n(w_n/2 + d_U) + D(c_{n+1} − c_n)]/(w_n + d).

The remainder, Fw_n − J_n, enters step n+1 from its upper terrace.

Neighbouring steps repel with energy A/w² per unit length; repulsion between more distant steps is left out. Moving step n forward by δx adds δx/Ω units per length, narrows w_n and widens w_{n−1}. The energy per added unit is therefore

μ_n = Ω ∂E/∂x_n = 2AΩ(1/w_n³ − 1/w_{n−1}³).

For |μ_n| ≪ kT, c_n = c0(1 + μ_n/kT).

Now let s_n = w_n/w0, g_n = 1/s_n³ and Δ²f_n = f_{n+1} − 2f_n + f_{n−1}. Time τ counts deposited layers, dτ = ΩF dt. Define

β = (d_L − d_U)/d,
γ = 2AΩDc0/(d kT F w0⁴).

Positive β means that a step is fed mainly from its upper terrace, an inverse Ehrlich–Schwoebel asymmetry. It is assumed here as the cause of bunching. The factor multiplying Fw_n in J_n is (w_n/2 + d_U)/(w_n + d) = 1/2 − βd/[2(w_n + d)]. When all terraces are much narrower than d, w_n can be dropped beside d, and this factor becomes (1 − β)/2. Since μ_{n+1} − μ_n = (2AΩ/w0³)Δ²g_n, the reduced flux j_n = J_n/(Fw0) is

j_n = (1 − β)s_n/2 + γΔ²g_n.

Step n receives j_n from below and s_{n−1} − j_{n−1} from above. Its reduced velocity is the sum of the two, and subtracting the velocities of neighbouring steps gives

ds_n/dτ = Δ²j_n + s_n − s_{n−1}.    (1)

**The counter-example**

The claim to be examined is that the fastest-growing linear wavelength is also the final bunch spacing. Insert s_n = 1 + ε exp(iqn + λτ) with small ε, and let u = 1 − cos q. Three facts are needed:

- Δ² multiplies the wave by 2cos q − 2 = −2u.
- The perturbation of g is −3 times that of s, so that of j is (1 − β)/2 + 6γu times that of s.
- The difference s_n − s_{n−1} contributes 1 − exp(−iq) = u + i sin q.

Hence

λ = −2u[(1 − β)/2 + 6γu] + u + i sin q
  = βu − 12γu² + i sin q.    (2)

The imaginary part moves the wave along the train; the real part changes its amplitude. Setting d(Re λ)/du = β − 24γu to zero gives

u* = β/(24γ), N* = 2π/arccos(1 − u*), λ_max = β²/(48γ).

This requires u* ≤ 2, that is, 0 < β ≤ 48γ. For stronger bias the fastest mode is q = π, in which steps pair. For β < 0 no mode grows. For u* ≪ 1, u ≈ q²/2 and N* ≈ 2π√(12γ/β): stronger repulsion makes the first bunches larger.

The example takes rough parameters for GaN(0001) with steps one lattice parameter c high:

- h = 0.52 nm and a 2° miscut, so w0 = 0.52/tan 2° = 14.89 nm
- Ω = 0.04434 nm², kT = 0.1120 eV (1300 K)
- growth at 1 µm/h, so F = 0.2778/(0.04434 × 0.52) = 12.05 nm⁻² s⁻¹
- D = 2.5 × 10⁹ nm²/s, c0 = 0.3 nm⁻², A = 0.1 eV nm
- d_L = 1125 nm and d_U = 375 nm, so d = 1500 nm and β = 0.5

Then

γ = 2(0.1)(0.04434)(2.5 × 10⁹)(0.3)/[1500(0.1120)(12.05)(14.89)⁴] = 0.0668,
u* = 0.5/(24 × 0.0668) = 0.312,
N* = 2π/arccos(0.688) = 7.74 steps, or 115 nm,
λ_max = 0.25/(48 × 0.0668) = 0.078 per layer.

Equation (1) was integrated numerically, with an adaptive solver for stiff equations, on a ring of 192 steps. The initial terrace widths had random variations of 0.0087w0 rms. The variation passed 0.3w0 at layer 62, a film of 32 nm. There were then 26 bunches, or 192/26 = 7.4 steps per bunch, close to N*. Later counts, each the median over five successive layers, were:

- 50 nm: 25 bunches, 7.7 steps, 114 nm
- 100 nm: 16 bunches, 12.0 steps, 179 nm
- 200 nm: 13 bunches, 14.8 steps, 220 nm
- 300 nm: 12 bunches, 16.0 steps, 238 nm

The spacing at 300 nm is 26/12 = 2.2 times the first one, although every parameter was held fixed. This refutes the claim. The counts depend on the random start: four other starts (three on 192 steps, one on 384) gave 7.7 to 8.0 steps at onset and 11.0 to 12.0 steps at 100 nm, so the spacings scatter by up to about one step while the coarsening recurs. Coarsening is slower after 100 nm than between 50 and 100 nm, but this single run does not show whether it would eventually stop.

Equation (2), continued formally to 300 nm from the same initial widths, still gives 7.4 steps. But 300 nm is 577 layers, and 0.078 × 577 = 45, so the fastest mode would have grown by a factor e⁴⁵. Terrace widths are positive and their sum is fixed, so such growth is impossible. The linear solution had lost its meaning long before.

**What linear theory does and does not determine**

For equation (1) with 0 < β < 48γ, the correct statement has three parts.

1. While all deviations from uniform width are small, growth favours spacings near N*.
2. A perfectly periodic array of equal bunches keeps its period.
3. Whether that array survives small differences between its bunches is decided by the equation linearized about the bunched pattern. The rates λ(q) of the uniform train do not decide it.

*Proof of part 1.* Since λ_max = βu*/2 and 12γ = β/(2u*),

Re λ = βu − βu²/(2u*) = λ_max[1 − (u/u* − 1)²].

Relative to the fastest mode, any other mode therefore changes by the factor

exp[−λ_max τ(u/u* − 1)²].

Modes away from u* are progressively suppressed, provided that modes near u* are present initially. The selection is gradual. At layer 62, λ_max τ = 4.8, and the factor exceeds 1/e for |u/u* − 1| < 0.46, which covers spacings from about 6 to 11 steps. The first pattern is thus irregular, and N* describes its typical spacing.

*Proof of part 2.* Suppose s_{n+p} = s_n for all n at τ = 0. Equation (1) has the same form for every n, so the shifted set s_{n+p}(τ) is also a solution, with the same initial values. While the widths stay positive the right-hand side is smooth and the solution is unique, so the two sets coincide. An array that repeats exactly with the first spacing would therefore keep repeating with it. Coarsening requires differences between bunches, and it requires that these differences grow.

*Proof of part 3.* Let S_n(τ) be a bunched solution and set s_n = S_n + δ_n with small δ_n. The perturbation of g_n = s_n⁻³ is −3δ_n/S_n⁴, so

dδ_n/dτ = (1 − β)Δ²δ_n/2 + δ_n − δ_{n−1} − 3γΔ²Δ²(δ_n/S_n⁴).

Equation (2) is recovered for S_n = 1. If g were replaced by another function of s with slope −3 at s = 1, every λ(q) would stay the same, but the coefficient −3/S_n⁴ would become g′(S_n). The rates λ(q) therefore do not contain the information that governs δ_n. The change of coefficient is large. At 300 nm the narrowest terrace is 2.5 nm and the widest 147 nm, so 1/S_n⁴ varies along the train by a factor (147/2.5)⁴ ≈ 10⁷. ∎

The sign of the growth must then be found for the pattern in question. A ring of eight steps was integrated for 400 layers until it held one developed bunch. Two copies were joined into a ring of 16 steps. The widest terrace of one copy was lengthened by 0.005w0, and its counterpart was shortened equally. The largest difference between corresponding terraces, taken in successive 10-layer windows, grew at a rate of 0.0235 per layer, fitted until it reached 0.3w0. This fit includes differences that are no longer small. Integrating the linearized equation of part 3 about the 8-step pattern gives an average rate of about 0.026 per layer (over a few tens of layers the growth is uneven), a factor e in about 38 layers or 20 nm. Near layer 255 one bunch was left.

Comparison with equation (2) shows how the longer period wins. On a uniform train a 16-step wave has u = 1 − cos(π/8) = 0.076 and grows at 0.5(0.076) − 12(0.0668)(0.076)² = 0.033 per layer. The 8-step wave grows at nearly 0.078 and outruns it. But the widths in an 8-step cell are positive and add up to 8w0, so the 8-step pattern must stop growing exponentially. The 16-step difference continues to grow, though more slowly than the 0.033 per layer found on a uniform train. In this example repulsion keeps the terraces open, but it does not stabilize equal 8-step bunches. This result does not carry over to larger bunches, whose stability has to be found separately for each size.

**Relation to real GaN growth**

The temperature and growth rate are within the range of metal-organic vapour-phase growth of GaN. The result depends strongly on the miscut. With all other inputs fixed, γ varies as w0⁻⁴, and the condition β ≤ 48γ fails once w0 exceeds 14.89(48 × 0.0668/0.5)^{1/4} ≈ 24 nm, a miscut below about 1.3°. The first instability is then step pairing. The asymmetry, the attachment lengths and A are assumptions, and D and c0 are rough values, so the spacings are results of the model and not predictions for a given wafer. Halving or doubling A alone moves N* from 7.7 to 5.3 or 11.1 steps.

Some neglected effects can be sized:

- *Distant steps.* Elastic repulsion acts between all pairs of steps. Including every pair with the same A raises N* from 7.7 to about 8.8 steps and lowers λ_max from 0.078 to 0.058 per layer. The later spacings were not recomputed.
- *Adatom storage.* A terrace that widens must be filled with adatoms to a density near c0, which takes up part of the flux; a terrace that narrows releases them. Including this raises λ_max from 0.078 to about 0.085 per layer and lowers N* from 7.7 to about 7.6 steps. The later spacings were not recomputed.
- *Finite diffusion.* The widest terrace at 300 nm is 10% of d. Repeating the integration with the full expression for J_n again gives 16.0 steps at 300 nm.
- *Desorption.* The uniform part is already contained in the net flux F. With a rough desorption energy of 2.7 eV and an attempt rate of 10¹³ s⁻¹, an adatom stays about 3 ms. The uniform loss, c0/(3 ms), is then about 100 nm⁻² s⁻¹, more than 8 times F, so the supply must be more than 9 times F. The density variations at 300 nm change the net flux by at most about 2%.
- *Islands.* On the widest terrace at 300 nm, the growth flux raises the density above c0 by about 7 × 10⁻⁴ c0. Step repulsion changes the equilibrium densities at the terrace edges by at most 1.7 × 10⁻³ c0. The driving energy Δμ is thus at most about 2.4 × 10⁻³ kT. For a step energy of 0.3 eV/nm, the classical barrier πΩ(0.3 eV/nm)²/Δμ is then at least about 400 kT, so nucleation there is negligible.

Real steps also meander, may split into steps of height c/2, and feel deposition noise and, on a foreign substrate, misfit strain. These effects are outside the model, and their influence on the later spacing has not been computed. In this run the first spacing was still present at 50 nm and had gone by 100 nm. To keep it, growth would have to stop early enough and the crystal would then have to be cooled quickly. If the net flux falls to zero at 1300 K, only the repulsion acts and the train flattens. A small wave with spacing N* then decays at 12γ(u*)² = 0.078 per 1.87 s (the time one layer took to grow), a factor e in 24 s. If the supply is shut off altogether, the desorption estimated above makes the net flux about −8.5F. The bias term βu then changes sign and also damps the wave: a small wave with spacing N* decays by a factor e in about 1.3 s. How fast developed bunches flatten was not computed.
